# Why Domains Can Form in a Bilayer Whose Uniform Mode Is Stable: a program that tests the result

```python
"""Ferroelectric-dielectric bilayer: stiffness against a polarization wave.

Result under test, for p*cos(k x) uniform through the ferroelectric film:
  K(k) = a + 3 b P0^2 + g k^2 + N(k)
  N(k) = 1/(e0 t_f [s k coth(kappa t_f) + e_d k coth(k t_d)])
  s = sqrt(e_x e_b), kappa = k sqrt(e_x/e_b)
N falls with k, so K can be negative at finite k while K(0) > 0.
a, b: Landau coefficients (energy a P^2/2 + b P^4/4); g: gradient coefficient;
P0: uniform polarization; t_f, t_d: ferroelectric and dielectric thickness;
e_b, e_x: background permittivity of the film along z and in plane;
e_d: permittivity of the dielectric; e0: vacuum permittivity. SI units inside.
The independent road is a finite-element solution for the potential along z,
in which the polarization may also vary through the film ("z-resolved").
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar

e0 = const.epsilon_0
nm = 1e-9
t_f, t_d = 5 * nm, 2 * nm
e_b, e_x, e_d = 10.0, 25.0, 9.0
P_s = 0.20            # C/m^2
E_c = 1.5e8           # V/m, intrinsic coercive field
g = 5e-10             # m^3/F
a = -1.5 * np.sqrt(3) * E_c / P_s
b = -a / P_s**2
s = np.sqrt(e_x * e_b)


def N_formula(k):
    if k == 0:
        return t_d / (e0 * (e_b * t_d + e_d * t_f))
    kappa = k * np.sqrt(e_x / e_b)
    return 1 / (e0 * t_f * k * (s / np.tanh(kappa * t_f)
                                + e_d / np.tanh(k * t_d)))


def field_matrices(k, n_f=120, n_d=48, screen=0.0):
    """Matrix M with field energy p.M.p/2 per area, and potential map."""
    n = n_f + n_d
    h = np.r_[np.full(n_d, t_d / n_d), np.full(n_f, t_f / n_f)]
    eps_z = e0 * np.r_[np.full(n_d, e_d), np.full(n_f, e_b)]
    eps_x = e0 * np.r_[np.full(n_d, e_d), np.full(n_f, e_x)]
    stiff, mass = eps_z / h, eps_x * k**2 * h / 6
    A = np.zeros((n + 1, n + 1))
    i = np.arange(n)
    A[i, i] += stiff + 2 * mass
    A[i + 1, i + 1] += stiff + 2 * mass
    A[i, i + 1] += mass - stiff
    A[i + 1, i] += mass - stiff
    B = np.zeros((n + 1, n_f))
    j = np.arange(n_f)
    B[n_d + j, j] = -1
    B[n_d + j + 1, j] = 1
    if screen == 0:                       # ideal electrodes: potential is zero
        A, B = A[1:-1, 1:-1], B[1:-1]
    else:                                 # Thomas-Fermi electrodes
        A[0, 0] += e0 * np.sqrt(k**2 + 1 / screen**2)
        A[-1, -1] += e0 * np.sqrt(k**2 + 1 / screen**2)
    potential = np.linalg.solve(A, B)
    return B.T @ potential, potential


def N_numeric(k, **options):
    return field_matrices(k, **options)[0].sum() / t_f


def resolved_modes(k, grad=g, n_f=120, n_d=48, screen=0.0, count=1):
    """Lowest stiffnesses when p may vary with z (g_z = g, free surfaces)."""
    h = t_f / n_f
    M, _ = field_matrices(k, n_f, n_d, screen)
    lap = 2 * np.eye(n_f) - np.eye(n_f, k=1) - np.eye(n_f, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    H = M / h + grad * lap / h**2 + (a + grad * k**2) * np.eye(n_f)
    return eigh((H + H.T) / 2, eigvals_only=True,
                subset_by_index=[0, count - 1])


def lowest(function):
    """Minimum over k: coarse scan, then local refinement."""
    q = np.geomspace(0.03, 5.0, 24)       # 1/nm
    values = [function(x / nm) for x in q]
    m = min(max(int(np.argmin(values)), 1), len(q) - 2)
    r = minimize_scalar(lambda x: function(x / nm), method="bounded",
                        bounds=(q[m - 1], q[m + 1]), options={"xatol": 1e-5})
    return r.x / nm, r.fun


# Depolarization stiffness and interface potential against finite elements
for k in (0.0, 1e8, 5e8, 1e9, 2e9):
    assert abs(N_numeric(k) / N_formula(k) - 1) < 3e-3
k_test = 1e9
phi_interface = field_matrices(k_test)[1][47].sum()   # unit polarization
assert abs(phi_interface / (-N_formula(k_test) * t_f) - 1) < 3e-3

# Fall and convexity in k^2, for a uniform and for an arbitrary profile
rng = np.random.default_rng(3)
k2_grid = np.linspace(0, 4e18, 41)
matrices = [field_matrices(np.sqrt(k2))[0] for k2 in k2_grid]
for profile in (np.ones(120), rng.normal(size=120)):
    U = np.array([profile @ M @ profile for M in matrices])
    assert np.all(np.diff(U) < 0) and np.all(np.diff(U, 2) > 0)

# Uniform sector: lowest mode is the uniform one, the others cost more
N0 = N_formula(0)
modes0 = resolved_modes(0.0, count=2)
assert abs(modes0[0] - (a + N0)) < 1e-5 * N0
assert modes0[1] > a + 1 / (e0 * e_b)
assert a < 0 < a + N0

# Largest gradient coefficient that leaves a minimum at nonzero k
g_c = (e_x * t_f + e_d * t_d) / (3 * e0 * t_f * (e_b / t_f + e_d / t_d)**2)
k_scan = np.geomspace(1e7, 3e9, 40)
drop = np.array([N_numeric(k) for k in k_scan]) - N_numeric(0.0)
assert np.min(drop + 0.95 * g_c * k_scan**2) < 0
assert np.all(drop + 1.05 * g_c * k_scan**2 > 0)

# Most unstable waves: z-uniform and z-resolved
k_r, K_r = lowest(lambda k: a + g * k**2 + N_formula(k))
k_z, K_z = lowest(lambda k: resolved_modes(k)[0])
_, K_coarse = lowest(lambda k: resolved_modes(k, n_f=60, n_d=24)[0])
assert K_z < K_r < 0
assert abs(K_coarse - K_z) < 0.01 * abs(a)
c = 1 / (e0 * t_f * (s + e_d))
k_s = (c / (2 * g))**(1 / 3)
K_s = a + 3 * g * k_s**2
assert K_r < K_s < 0                       # closed sufficient condition

# Gradient coefficient above which no domain wave grows
g_star_r = brentq(lambda x: lowest(
    lambda k: a + x * k**2 + N_formula(k))[1], g, 1e-8, xtol=1e-14)
g_star_z = brentq(lambda x: lowest(
    lambda k: resolved_modes(k, grad=x, n_f=60, n_d=24)[0])[1],
    g, 1e-8, xtol=1e-13)
assert g_star_z > g_star_r

# Nonlinear energy of P(x) over one period, field part from finite elements
n_x = 64
harmonic = np.abs(np.fft.fftfreq(n_x, 1 / n_x)).astype(int)
table = np.array([g * (m * k_r)**2 + N_numeric(m * k_r)
                  for m in range(n_x // 2 + 1)])
spectrum = table[harmonic]
wave = np.cos(2 * np.pi * np.arange(n_x) / n_x)


def energy_and_slope(P):
    nonlocal_field = np.fft.ifft(spectrum * np.fft.fft(P)).real
    density = a * P**2 / 2 + b * P**4 / 4 + P * nonlocal_field / 2
    return density.mean(), (a * P + b * P**3 + nonlocal_field) / n_x


P0_test, eta = 0.3 * P_s, 1e-3 * P_s
second = sum(sign * energy_and_slope(P0_test + shift * wave)[0]
             for sign, shift in ((1, eta), (1, -eta), (-2, 0)))
assert abs(2 * second / eta**2 - (K_r + 3 * b * P0_test**2)) < 3e-3 * abs(a)

unit = abs(a) * P_s**2


def scaled(u):
    f, slope = energy_and_slope(u * P_s)
    return f * n_x / unit, slope * P_s * n_x / unit


start = 0.05 * wave + 0.01 * rng.normal(size=n_x)
relaxed = minimize(scaled, start, jac=True, method="L-BFGS-B",
                   options={"ftol": 1e-14, "gtol": 1e-9, "maxiter": 3000})
P_relaxed = relaxed.x * P_s
f_relaxed = energy_and_slope(P_relaxed)[0]
amp_relaxed = 2 * abs(np.fft.fft(P_relaxed)[1]) / n_x
amp_one = np.sqrt(-4 * K_r / (3 * b))
f_one = -K_r**2 / (6 * b)
assert abs(P_relaxed.mean()) < 1e-3 * P_s
assert f_relaxed < 0
# higher harmonics are left out of the one-wave estimate: some per cent
assert abs(amp_relaxed / amp_one - 1) < 0.1
assert abs(f_relaxed / f_one - 1) < 0.1


# Uniform branch: voltage and capacitance by summing the layer voltages
def voltage_and_D(P):
    E_f = a * P + b * P**3
    D = e0 * e_b * E_f + P
    return E_f * t_f + D / (e0 * e_d) * t_d, D


V_small, D_small = voltage_and_D(1e-5 * P_s)
C_total = D_small / V_small
C_d = e0 * e_d / t_d
C_f = (e0 * e_b + 1 / a) / t_f
assert C_f < 0 < C_total
assert abs(C_total * (1 / C_f + 1 / C_d) - 1) < 1e-6
P_restore = np.sqrt(-K_z / (3 * b))
V_restore, D_restore = voltage_and_D(P_restore)
V_state = ((a + N0) * P_restore + b * P_restore**3) * (
    t_f + e_b * t_d / e_d)
assert abs(V_restore / V_state - 1) < 1e-9

# Neglected effects, sized for these numbers
screen = 0.05 * nm
d_eff = t_d / e_d + 2 * screen
N0_screen = d_eff / (e0 * (e_b * d_eff + t_f))
assert abs(N_numeric(0.0, screen=screen) / N0_screen - 1) < 1e-6
k_m, K_m = lowest(lambda k: resolved_modes(k, screen=screen)[0])

phi_domain = amp_relaxed * N_formula(k_r) * t_f
E_domain = phi_domain * k_r / np.tanh(k_r * t_d)
E_restore = D_restore / (e0 * e_d)
E_breakdown = 8e8                          # V/m, rough for thin alumina

barrier, m_eff = 2.8 * const.e, 0.3 * const.m_e
decay = 2 * t_d * np.sqrt(2 * m_eff) / const.hbar
w_int = quad(lambda w: np.exp(-decay * (np.sqrt(barrier + w * const.e)
                                        - np.sqrt(barrier))), 0, 5)[0]
w_int *= const.e * np.exp(-decay * np.sqrt(barrier))
closed = 2 * np.exp(-decay * np.sqrt(barrier)) * (
    np.sqrt(barrier) / decay + 1 / decay**2)
assert abs(w_int / closed - 1) < 1e-3
G_tunnel = const.e**2 * m_eff / (2 * np.pi**2 * const.hbar**3) * w_int
tau = 1 / (G_tunnel * N_formula(k_r) * t_f)

cell_energy = -f_relaxed * (np.pi / k_r)**2 * t_f
kT = const.k * 300
a_lat = 0.5 * nm
lattice = 1 - 2 * (1 - np.cos(k_z * a_lat)) / (k_z * a_lat)**2


def show(label, value, unit_name, digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}")


G9 = "1e9 m/F"
show("ferroelectric thickness t_f", t_f / nm, "nm")
show("dielectric thickness t_d", t_d / nm, "nm")
print(f"permittivities e_b, e_x, e_d: {e_b:g}, {e_x:g}, {e_d:g} (relative)")
show("spontaneous polarization P_s", P_s * 100, "uC/cm2")
show("intrinsic coercive field", E_c / 1e8, "MV/cm")
show("gradient coefficient g = g_z", g * 1e10, "1e-10 m3/F")
show("Landau a", a / 1e9, G9)
show("Landau b", b / 1e10, "1e10 m5/(F C2)")
show("film permittivity at P_s", e_b - 1 / (2 * a * e0), "(relative)", 3)
show("N(0)", N0 / 1e9, G9)
show("uniform stiffness a+N(0)", (a + N0) / 1e9, G9)
for q in (0.2, 0.5, 1.0, 2.0):
    k = q / nm
    print(f"k = {q} 1/nm: N = {N_formula(k)/1e9:.4f}, "
          f"g k^2 = {g*k*k/1e9:.4f}, "
          f"K = {(a+g*k*k+N_formula(k))/1e9:.4f} {G9}")
show("g_c for a finite-k minimum", g_c * 1e10, "1e-10 m3/F")
show("z-uniform: k at minimum", k_r * nm, "1/nm")
show("z-uniform: period", 2 * np.pi / k_r / nm, "nm")
show("z-uniform: N at minimum", N_formula(k_r) / 1e9, G9)
show("z-uniform: lowest K", K_r / 1e9, G9)
show("short-wave estimate of k", k_s * nm, "1/nm")
show("short-wave bound on lowest K", K_s / 1e9, G9)
show("z-resolved: k at minimum", k_z * nm, "1/nm")
show("z-resolved: period", 2 * np.pi / k_z / nm, "nm")
show("z-resolved: lowest K", K_z / 1e9, G9)
show("shift of that K on halving the mesh count",
     (K_coarse - K_z) / 1e9, G9, 2)
show("largest g with domains, z-uniform", g_star_r * 1e10, "1e-10 m3/F", 3)
show("largest g with domains, z-resolved", g_star_z * 1e10, "1e-10 m3/F", 3)
show("one-wave amplitude", amp_one * 100, "uC/cm2", 3)
show("relaxed first-harmonic amplitude", amp_relaxed * 100, "uC/cm2", 3)
show("one-wave energy density", f_one / 1e6, "MJ/m3", 3)
show("relaxed energy density", f_relaxed / 1e6, "MJ/m3", 3)
show("capacitance of dielectric alone", C_d * 100, "uF/cm2", 3)
show("capacitance of ferroelectric, uniform", C_f * 100, "uF/cm2", 3)
show("capacitance of bilayer, uniform", C_total * 100, "uF/cm2", 3)
show("capacitance gain over dielectric, uniform", C_total / C_d, "(ratio)", 3)
show("P0 restoring linear stability only", P_restore * 100, "uC/cm2", 3)
show("bias restoring linear stability only", V_restore, "V", 3)
show("dielectric field at that bias", E_restore / 1e8, "MV/cm", 3)
show("electrode screening length (rough)", screen / nm, "nm")
show("with screening: uniform stiffness", (a + N0_screen) / 1e9, G9)
show("with screening: z-resolved lowest K", K_m / 1e9, G9)
show("with screening: period", 2 * np.pi / k_m / nm, "nm")
show("z-uniform, no screening: first-harmonic interface potential", phi_domain, "V", 3)
show("z-uniform, no screening: first-harmonic dielectric field", E_domain / 1e8, "MV/cm", 3)
show("breakdown field (rough)", E_breakdown / 1e8, "MV/cm", 2)
print(f"tunnel barrier, mass (rough): {barrier/const.e:.2g} eV, "
      f"{m_eff/const.m_e:.2g} m_e")
show("tunnelling relaxation time", tau * 1e6, "us", 2)
show("z-uniform, no screening: energy gain per half-period square cell", cell_energy / const.e, "eV", 2)
show("z-uniform, no screening: same gain over kT at 300 K", cell_energy / kT, "(ratio)", 2)
show("lattice spacing (rough)", a_lat / nm, "nm")
show("lattice reduction of g k^2, no screening", 100 * lattice, "percent", 2)
print("done: every assertion held")
```

Printed output:

```
ferroelectric thickness t_f: 5 nm
dielectric thickness t_d: 2 nm
permittivities e_b, e_x, e_d: 10, 25, 9 (relative)
spontaneous polarization P_s: 20 uC/cm2
intrinsic coercive field: 1.5 MV/cm
gradient coefficient g = g_z: 5 1e-10 m3/F
Landau a: -1.949 1e9 m/F
Landau b: 4.871 1e10 m5/(F C2)
film permittivity at P_s: 39 (relative)
N(0): 3.475 1e9 m/F
uniform stiffness a+N(0): 1.527 1e9 m/F
k = 0.2 1/nm: N = 2.7616, g k^2 = 0.0200, K = 0.8331 1e9 m/F
k = 0.5 1/nm: N = 1.6344, g k^2 = 0.1250, K = -0.1891 1e9 m/F
k = 1.0 1/nm: N = 0.8982, g k^2 = 0.5000, K = -0.5503 1e9 m/F
k = 2.0 1/nm: N = 0.4551, g k^2 = 2.0000, K = 0.5065 1e9 m/F
g_c for a finite-k minimum: 254.8 1e-10 m3/F
z-uniform: k at minimum: 0.9424 1/nm
z-uniform: period: 6.667 nm
z-uniform: N at minimum: 0.9498 1e9 m/F
z-uniform: lowest K: -0.5547 1e9 m/F
short-wave estimate of k: 0.9692 1/nm
short-wave bound on lowest K: -0.5396 1e9 m/F
z-resolved: k at minimum: 0.8879 1/nm
z-resolved: period: 7.076 nm
z-resolved: lowest K: -1.062 1e9 m/F
shift of that K on halving the mesh count: -4.6e-05 1e9 m/F
largest g with domains, z-uniform: 14.9 1e-10 m3/F
largest g with domains, z-resolved: 28.3 1e-10 m3/F
one-wave amplitude: 12.3 uC/cm2
relaxed first-harmonic amplitude: 12.6 uC/cm2
one-wave energy density: -1.05 MJ/m3
relaxed energy density: -1.09 MJ/m3
capacitance of dielectric alone: 3.98 uF/cm2
capacitance of ferroelectric, uniform: -8.49 uF/cm2
capacitance of bilayer, uniform: 7.51 uF/cm2
capacitance gain over dielectric, uniform: 1.88 (ratio)
P0 restoring linear stability only: 8.53 uC/cm2
bias restoring linear stability only: 1.16 V
dielectric field at that bias: 9.19 MV/cm
electrode screening length (rough): 0.05 nm
with screening: uniform stiffness: 2.478 1e9 m/F
with screening: z-resolved lowest K: -0.3216 1e9 m/F
with screening: period: 5.698 nm
z-uniform, no screening: first-harmonic interface potential: 0.6 V
z-uniform, no screening: first-harmonic dielectric field: 5.92 MV/cm
breakdown field (rough): 8 MV/cm
tunnel barrier, mass (rough): 2.8 eV, 0.3 m_e
tunnelling relaxation time: 2 us
z-uniform, no screening: energy gain per half-period square cell: 0.38 eV
z-uniform, no screening: same gain over kT at 300 K: 15 (ratio)
lattice spacing (rough): 0.5 nm
lattice reduction of g k^2, no screening: 1.6 percent
done: every assertion held
```
